# Where the Ohmic and Mott-Gurney Currents Cross: test program

```python
"""
Result under test: the ohmic law J = e n0 mu V/L and the Mott-Gurney law
J = (9/8) eps mu V^2/L^3 cross at Vx = 8 e n0 L^2/(9 eps), where the injected
charge eps*E(L) is comparable with the thermal mobile charge e n0 L.
Symbols: n0 thermal carrier density, L thickness, mu mobility, eps permittivity,
E field, V voltage, J current density. SI units inside, engineering units printed.
The reference side integrates Poisson's equation with the drift current.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0
from scipy.integrate import solve_ivp, solve_bvp, cumulative_trapezoid
from scipy.optimize import brentq, newton

# Rough typical values for a hole-only conjugated-polymer diode
eps_r, L, n0, mu, T = 3.0, 2e-6, 1e21, 1e-8, 300.0
eps = eps_r * epsilon_0
gamma_pf = 3e-4 * 0.1        # assumed weak field dependence: 3e-4 (cm/V)^0.5 converted to (m/V)^0.5
n_contact = 1e24             # carrier density at both contacts, m^-3
E_breakdown = 1e8            # rough, V/m
glass_d, glass_k = 0.7e-3, 1.0


def ohmic(V, n, d):
    return e * n * mu * V / d


def mott_gurney(V, d):
    return 9 / 8 * eps * mu * V**2 / d**3


def crossover(n, d):
    return 8 * e * n * d**2 / (9 * eps)


def integrate_slab(J, V_ref, n, d, gamma=0.0):
    """Integrate from E(0)=0 with x = d*s^2; return voltage and E(d)."""
    F = V_ref / d

    def rhs(s, state):
        E = F * np.sqrt(2 * max(state[0], 0.0))
        mob = mu * np.exp(gamma * np.sqrt(E))
        slope = (J / mob - e * n * E) / eps
        return [2 * s * d * slope / F**2, 2 * s * E / F]

    sol = solve_ivp(rhs, (0, 1), [0.0, 0.0], method="DOP853",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[1, -1] * V_ref, F * np.sqrt(2 * sol.y[0, -1])


def numerical_current(V, n, d, gamma=0.0):
    """Current and exit field at voltage V from the integrated equations."""
    a, b = ohmic(V, n, d), mott_gurney(V, d)
    J = brentq(lambda J: integrate_slab(J, V, n, d, gamma)[0] / V - 1,
               0.5 * max(a, b), 4 * (a + b), rtol=1e-9)
    return J, integrate_slab(J, V, n, d, gamma)[1]


# Mott-Gurney law and its injected charge, from integration without n0
for V in (3.0, 40.0):
    J, E_exit = numerical_current(V, 0.0, L)
    assert abs(J / mott_gurney(V, L) - 1) < 1e-5
    assert abs(E_exit * L / V - 1.5) < 1e-5

# Crossing of the numerical space-charge current with the ohmic line
for n, d in ((n0, L), (3 * n0, L), (n0, L / 2)):
    guess = e * n * d**2 / eps
    V_cross = brentq(lambda V: numerical_current(V, 0.0, d)[0]
                     / ohmic(V, n, d) - 1, 0.3 * guess, 3 * guess, rtol=1e-8)
    assert abs(V_cross / crossover(n, d) - 1) < 1e-4
Vx = crossover(n0, L)
V_unit = e * n0 * L**2 / eps
J_line = ohmic(Vx, n0, L)


def parametric(V):
    """Closed solution with both charges: J/J_ohm, injected/thermal, transit/tau."""
    def wv(u):
        w = -u - np.log1p(-u)
        return w, w - u**2 / 2
    # q = -ln(1-u) keeps the root well scaled when u is close to 1
    def mismatch(q):
        w, v = wv(-np.expm1(-q))
        return v / w**2 - V / V_unit
    q = brentq(mismatch, 1e-2, 30.0)
    u = -np.expm1(-q)
    w, v = wv(u)
    return w / v, u / w, q, u


tau = eps / (e * n0 * mu)
table = []
for factor in (0.1, 1.0, 10.0):
    V = factor * Vx
    J, E_exit = numerical_current(V, n0, L)
    injected = eps * E_exit / (e * n0 * L)
    transit = (1 + injected) * e * n0 * L / J / tau
    formula = parametric(V)
    assert abs(formula[0] / (J / ohmic(V, n0, L)) - 1) < 1e-4
    assert abs(formula[1] / injected - 1) < 1e-4
    assert abs(formula[2] / transit - 1) < 1e-4
    table.append((factor, J / ohmic(V, n0, L), J / mott_gurney(V, L), injected))
ratio_J, ratio_Q, ratio_t, u_x = parametric(Vx)
J_x = ratio_J * J_line
E_exit_x = ratio_Q * e * n0 * L / eps

# Neglected effect: diffusion. Lengths in L, density in n0, field in e n0 L/eps
t_red = (k * T / e) / V_unit
nc = n_contact / n0
fine = np.linspace(0, 1, 40001)


def drift_diffusion(j, x, y):
    def rhs(x, y):
        return np.vstack((y[1] - 1, (y[1] * y[0] - j) / t_red))

    def ends(a, b):
        return np.array([a[1] - nc, b[1] - nc])
    return solve_bvp(rhs, ends, x, y, tol=1e-5, max_nodes=20000)


def voltage(j, sol):
    return np.trapezoid(j / sol.sol(fine)[1], fine) if hasattr(np, "trapezoid") \
        else np.trapz(j / sol.sol(fine)[1], fine)


x = 0.5 * (1 - np.cos(np.pi * np.linspace(0, 1, 401)))
a = np.sqrt(2 * t_red / nc)
start = np.vstack((-2 * t_red / (x + a) + 2 * t_red / (1 - x + a),
                   1 + 2 * t_red / (x + a)**2 + 2 * t_red / (1 - x + a)**2))
sol = drift_diffusion(0.0, x, start)
assert sol.success
E_wall = -np.sqrt(2 * t_red * (nc - 1 - np.log(nc)))
assert abs(sol.y[0, 0] / E_wall - 1) < 1e-3
conductance_factor = 1 / voltage(1.0, sol)   # linear response of equilibrium

j_now, step = 0.0, 0.02
while j_now < 1.6:
    j_try = min(j_now + step, 1.6)
    trial = drift_diffusion(j_try, sol.x, sol.y)
    if trial.success:
        sol, j_now, step = trial, j_try, 1.6 * step
    else:
        step /= 2
        assert step > 1e-4
latest = [sol]


def voltage_error(j):
    new = drift_diffusion(j, latest[0].x, latest[0].y)
    assert new.success
    latest[0] = new
    return voltage(j, new) - Vx / V_unit


j_diff = newton(voltage_error, 1.6, x1=1.7, tol=1e-6)
assert abs(voltage_error(j_diff)) < 1e-4
E_integral = cumulative_trapezoid(latest[0].sol(fine)[0], fine)[-1]
assert abs(E_integral / (Vx / V_unit) - 1) < 2e-3
J_diffusion = j_diff * e * n0 * mu * V_unit / L

# Neglected effect: field-dependent mobility
J_pf = numerical_current(Vx, n0, L, gamma_pf)[0]
V_pf = brentq(lambda V: numerical_current(V, 0.0, L, gamma_pf)[0]
              / (ohmic(V, n0, L) * np.exp(gamma_pf * np.sqrt(V / L))) - 1,
              0.5 * Vx, 2 * Vx, rtol=1e-7)

# Neglected effect: deep traps. Idealised trap-filling voltage: uniform trapped charge, no free charge
N_trap = 16 / 9 * n0
xs = np.linspace(0, L, 2001)
E_trap = cumulative_trapezoid(np.full_like(xs, e * N_trap / eps), xs, initial=0)
V_fill = cumulative_trapezoid(E_trap, xs)[-1]
assert abs(V_fill / Vx - 1) < 1e-6

power = J_x * Vx
debye = np.sqrt(eps * k * T / (e**2 * n0))

print(f"Thickness L: {L*1e6:.1f} um")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Thermal density n0: {n0*1e-6:.1e} cm^-3")
print(f"Mobility: {mu*1e4:.1e} cm2/Vs")
print(f"Temperature: {T:.0f} K")
print(f"Elementary charge: {e:.4e} C")
print(f"Permittivity eps: {eps*1e-2:.4e} F/cm")
print(f"Crossover voltage Vx: {Vx:.2f} V")
print(f"Mean field Vx/L: {Vx/L*1e-8:.4f} MV/cm")
print(f"Either limiting law at Vx: {J_line*0.1:.3f} mA/cm2")
print(f"Mott-Gurney law at Vx: {mott_gurney(Vx, L)*0.1:.3f} mA/cm2")
print(f"Thermal charge e n0 L: {e*n0*L*1e2:.4f} uC/cm2")
print(f"Capacitor charge eps Vx/L: {eps*Vx/L*1e2:.4f} uC/cm2")
print(f"Mott-Gurney charge at Vx: {1.5*eps*Vx/L*1e2:.4f} uC/cm2")
print(f"Drift-only solution, u at Vx: {u_x:.4f}")
print(f"Drift-only solution, J at Vx: {J_x*0.1:.3f} mA/cm2")
print(f"Drift-only solution, J/J_ohm at Vx: {ratio_J:.3f}")
print(f"Drift-only solution, injected charge: {ratio_Q*e*n0*L*1e2:.4f} uC/cm2")
print(f"Drift-only solution, injected/thermal: {ratio_Q:.3f}")
print("V/Vx, J/J_ohm, J/J_MG, injected/thermal (numerical, drift-only):")
for row in table:
    print("  {:5.1f} {:8.3f} {:8.3f} {:8.3f}".format(*row))
print(f"Dielectric relaxation time: {tau*1e6:.2f} us")
print(f"Uniform-field transit time at Vx: {L**2/(mu*Vx)*1e6:.2f} us")
print(f"Drift-only transit time at Vx: {ratio_t*tau*1e6:.2f} us")
print(f"Drift-only transit/relaxation time: {ratio_t:.3f}")
print(f"Thermal voltage kT/e: {k*T/e*1e3:.2f} mV")
print(f"Debye length: {debye*1e9:.1f} nm")
print(f"L/Debye length: {L/debye:.1f}")
print(f"Assumed contact density: {n_contact*1e-6:.1e} cm^-3")
print(f"Diffusion: low-V conductance factor: {conductance_factor:.3f}")
print(f"Diffusion: raised ohmic line meets MG at: {conductance_factor*Vx:.2f} V")
print(f"Diffusion: J at Vx / drift-only J: {J_diffusion/J_x:.3f}")
print(f"Assumed Poole-Frenkel coefficient: {gamma_pf*10:.1e} (cm/V)^0.5")
print(f"Field-dependent mobility: J factor at Vx: {J_pf/J_x:.3f}")
print(f"Field-dependent mobility: crossing at: {V_pf:.2f} V")
print(f"Deep-trap density with idealised filling voltage Vx: {N_trap*1e-6:.2e} cm^-3")
print(f"Drift-only field at exit contact, at Vx: {E_exit_x*1e-8:.4f} MV/cm")
print(f"Rough breakdown field: {E_breakdown*1e-8:.1f} MV/cm")
print(f"Dissipated power at Vx: {power*0.1:.1f} mW/cm2")
print(f"Glass thickness: {glass_d*1e3:.1f} mm")
print(f"Glass thermal conductivity: {glass_k:.1f} W/(m K)")
print(f"Temperature rise across glass: {power*glass_d/glass_k:.2f} K")
print("OK")
```

Printed output:

```
Thickness L: 2.0 um
Relative permittivity: 3.0
Thermal density n0: 1.0e+15 cm^-3
Mobility: 1.0e-04 cm2/Vs
Temperature: 300 K
Elementary charge: 1.6022e-19 C
Permittivity eps: 2.6563e-13 F/cm
Crossover voltage Vx: 21.45 V
Mean field Vx/L: 0.1072 MV/cm
Either limiting law at Vx: 1.718 mA/cm2
Mott-Gurney law at Vx: 1.718 mA/cm2
Thermal charge e n0 L: 0.0320 uC/cm2
Capacitor charge eps Vx/L: 0.0285 uC/cm2
Mott-Gurney charge at Vx: 0.0427 uC/cm2
Drift-only solution, u at Vx: 0.7456
Drift-only solution, J at Vx: 3.101 mA/cm2
Drift-only solution, J/J_ohm at Vx: 1.805
Drift-only solution, injected charge: 0.0383 uC/cm2
Drift-only solution, injected/thermal: 1.196
V/Vx, J/J_ohm, J/J_MG, injected/thermal (numerical, drift-only):
    0.1    1.049   10.489    0.093
    1.0    1.805    1.805    1.196
   10.0   10.756    1.076   13.170
Dielectric relaxation time: 16.58 us
Uniform-field transit time at Vx: 18.65 us
Drift-only transit time at Vx: 22.69 us
Drift-only transit/relaxation time: 1.369
Thermal voltage kT/e: 25.85 mV
Debye length: 65.5 nm
L/Debye length: 30.5
Assumed contact density: 1.0e+18 cm^-3
Diffusion: low-V conductance factor: 1.120
Diffusion: raised ohmic line meets MG at: 24.02 V
Diffusion: J at Vx / drift-only J: 1.055
Assumed Poole-Frenkel coefficient: 3.0e-04 (cm/V)^0.5
Field-dependent mobility: J factor at Vx: 1.093
Field-dependent mobility: crossing at: 21.79 V
Deep-trap density with idealised filling voltage Vx: 1.78e+15 cm^-3
Drift-only field at exit contact, at Vx: 0.1443 MV/cm
Rough breakdown field: 1.0 MV/cm
Dissipated power at Vx: 66.5 mW/cm2
Glass thickness: 0.7 mm
Glass thermal conductivity: 1.0 W/(m K)
Temperature rise across glass: 0.47 K
OK
```
